# Mass-variance scattering parameter of random Hf0.5Zr0.5O2: a numerical check

```python
"""Mass-variance parameter of the random cation sublattice of Hf0.5Zr0.5O2.

Result under test: g = sum_i c_i (1 - m_i/M)^2, M = sum_i c_i m_i, is about
0.105 for equal fractions of Hf (178.5 u) and Zr (91.2 u).
c_i: site fraction, m_i: atomic mass, M: mean cation mass.
Role of g: N independent random masses in a chain reflect a weakly scattered
wave with mean reflectance N g tan^2(k/2), k being the phase per site.
x: relative mass deviation, y: relative compliance (1/stiffness) deviation.
"""
from itertools import product
import numpy as np
from scipy.optimize import minimize_scalar

M_HF, M_ZR, M_O = 178.5, 91.2, 16.0


def variance_parameter(fractions, masses):
    fractions, masses = np.array(fractions), np.array(masses)
    mean = fractions @ masses
    return fractions @ (1 - masses / mean) ** 2


def transfer(mass, omega2, compliance=1.0):
    """Carry (displacement, spring force) across one mass and one spring."""
    site = np.array([[1.0, 0.0], [-mass * omega2, 1.0]])
    spring = np.array([[1.0, compliance], [0.0, 1.0]])
    return spring @ site


def reflectance(segment, reference_cell):
    """Reflectance of a segment between two perfect periodic leads."""
    waves = np.linalg.eig(reference_cell)[1]
    s = np.linalg.solve(waves, segment @ waves)
    return abs(s[1, 0] / s[1, 1]) ** 2


# Worked value and a randomly filled lattice
mean_mass = 0.5 * (M_HF + M_ZR)
x_hf, x_zr = M_HF / mean_mass - 1, M_ZR / mean_mass - 1
g = variance_parameter([0.5, 0.5], [M_HF, M_ZR])
rng = np.random.default_rng(7)
lattice = np.where(rng.random(1_000_000) < 0.5, M_HF, M_ZR)
g_lattice = lattice.var() / lattice.mean() ** 2
assert abs(g - 0.105) < 0.0005
assert abs(g_lattice / g - 1) < 0.005  # sampling error of a million sites
assert abs(((M_HF - M_ZR) / (M_HF + M_ZR)) ** 2 - g) < 1e-12

# One wrong mass: wave matching against the closed formula, also at large k
for k_test in (0.1, 1.0, 2.0):
    w2 = 4 * np.sin(k_test / 2) ** 2 / mean_mass
    lead = transfer(mean_mass, w2)
    for mass in (M_HF, M_ZR):
        z = ((mass / mean_mass - 1) * np.tan(k_test / 2)) ** 2
        assert abs(reflectance(transfer(mass, w2), lead) - z / (1 + z)) < 1e-9

# All fillings of a short segment: the mean reflectance measures g
k = 0.1
omega2 = 4 * np.sin(k / 2) ** 2 / mean_mass
lead = transfer(mean_mass, omega2)
t2 = np.tan(k / 2) ** 2
cells = (transfer(M_HF, omega2), transfer(M_ZR, omega2))
n_sites = 12
total = 0.0
for filling in product((0, 1), repeat=n_sites):
    segment = np.eye(2)
    for species in filling:
        segment = cells[species] @ segment
    total += reflectance(segment, lead)
mean_reflectance = total / 2 ** n_sites
g_chain = mean_reflectance / (n_sites * t2)
assert abs(g_chain / g - 1) < 0.015  # multiple scattering is of order N g t2

# Perfect alternation: same mass variance, but no growth with length
n_long = 400
segment = np.eye(2)
ordered = []
for n in range(n_long):
    segment = cells[n % 2] @ segment
    ordered.append(reflectance(segment, lead))
ordered_ratio = max(ordered) / (g * t2)
assert ordered_ratio < 1.2

# Composition of largest g: numerical search against the closed formula
search = minimize_scalar(
    lambda c: -variance_parameter([c, 1 - c], [M_HF, M_ZR]),
    bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-9})
c_star = M_ZR / (M_HF + M_ZR)
g_max = (M_HF - M_ZR) ** 2 / (4 * M_HF * M_ZR)
assert abs(search.x - c_star) < 1e-5 and abs(-search.fun - g_max) < 1e-9
g_045 = variance_parameter([0.45, 0.55], [M_HF, M_ZR])
g_055 = variance_parameter([0.55, 0.45], [M_HF, M_ZR])

# Isotope spread: bound from the mass range alone (ranges rounded outward)
ranges = ((M_HF, 173.9, 180.0), (M_ZR, 89.9, 96.0))
isotope_bound = sum(0.5 * (b - m) * (m - a) for m, a, b in ranges)
isotope_bound /= mean_mass ** 2
weights, masses = [], []
for m, a, b in ranges:  # widest distribution with the same mean
    weights += [0.5 * (b - m) / (b - a), 0.5 * (m - a) / (b - a)]
    masses += [a, b]
g_widest = variance_parameter(weights, masses)
assert abs(g_widest - g - isotope_bound) < 1e-10

# Oxygen moving along: cation + two O per cell, one cation exchanged
unit_mass = mean_mass + 2 * M_O
g_unit = g * (mean_mass / unit_mass) ** 2
g_atom = 3 * g_unit
w2 = 0.05 ** 2 / (3 * unit_mass)
oxygens = transfer(M_O, w2) @ transfer(M_O, w2)
oxide_lead = oxygens @ transfer(mean_mass, w2)
phase = np.arccos(np.trace(oxide_lead) / 2)
g_unit_chain = np.mean([
    reflectance(oxygens @ transfer(m, w2), oxide_lead)
    for m in (M_HF, M_ZR)]) / np.tan(phase / 2) ** 2
assert abs(g_unit_chain / g_unit - 1) < 0.01
# Per-atom convention computed from its own definition
atom_mean = unit_mass / 3
g_atom_direct = np.mean([(m - mean_mass) ** 2 for m in (M_HF, M_ZR)])
g_atom_direct /= 3 * atom_mean ** 2
assert abs(g_atom_direct - g_atom) < 1e-12

# Stiffness tied to the cation: backscattering sees (x - y)^2
y_size = 0.05
back = {}
for label, sign in (("stiffer", -1), ("softer", 1)):
    y_hf = sign * y_size
    back[label] = 0.5 * ((x_hf - y_hf) ** 2 + (x_zr + y_hf) ** 2)
    simulated = np.mean([
        reflectance(transfer(M_HF, omega2, 1 + y_hf), lead),
        reflectance(transfer(M_ZR, omega2, 1 - y_hf), lead)]) / t2
    assert abs(simulated / back[label] - 1) < 0.02  # finite wavelength

print(f"Hf mass: {M_HF:.1f} u")
print(f"Zr mass: {M_ZR:.1f} u")
print(f"O mass (rounded): {M_O:.1f} u")
print(f"Mean cation mass M: {mean_mass:.2f} u")
print(f"Deviation of each cation from M: {M_HF - mean_mass:.2f} u")
print(f"Relative deviation x, Hf: {x_hf:+.5f} (dimensionless)")
print(f"Relative deviation x, Zr: {x_zr:+.5f} (dimensionless)")
print(f"Mass-variance parameter g: {g:.5f} (dimensionless)")
print(f"g from a random lattice of 1e6 sites: {g_lattice:.5f}")
print(f"Slip, (full mass difference / M)^2: {4 * g:.4f}")
print(f"Chain test, phase per site k: {k:.2f} rad")
print(f"Chain test, wavelength: {2 * np.pi / k:.1f} sites")
print(f"Chain test, segment length: {n_sites} sites")
print(f"Chain test, number of fillings: {2 ** n_sites}")
print(f"tan^2(k/2): {t2:.6e}")
print(f"Mean reflectance, all fillings: {mean_reflectance:.5e}")
print(f"Formula N g tan^2(k/2): {n_sites * g * t2:.5e}")
print(f"g recovered from reflectance: {g_chain:.5f}")
print(f"Alternating chain, longest length: {n_long} sites")
print(f"Its largest R / (g tan^2(k/2)): {ordered_ratio:.3f}")
print(f"Hf fraction of largest g: {c_star:.4f}")
print(f"Largest g: {g_max:.5f}")
print(f"g at Hf fraction 0.45: {g_045:.5f}")
print(f"g at Hf fraction 0.55: {g_055:.5f}")
print(f"Upper bound on isotope addition to g: {isotope_bound:.2e}")
print(f"Same bound relative to g: {100 * isotope_bound / g:.2f} %")
print(f"Mean formula-unit mass: {unit_mass:.2f} u")
print(f"Parameter per formula unit: {g_unit:.5f}")
print(f"Same from the oxide chain: {g_unit_chain:.5f}")
print(f"Parameter in per-atom convention: {g_atom:.5f}")
print(f"Assumed compliance deviation |y|: {y_size:.2f}")
print(f"Backscatter parameter, Hf bonds stiffer: {back['stiffer']:.5f}")
print(f"Backscatter parameter, Hf bonds softer: {back['softer']:.5f}")
print("all assertions hold")
```

Running it gives:

```
Hf mass: 178.5 u
Zr mass: 91.2 u
O mass (rounded): 16.0 u
Mean cation mass M: 134.85 u
Deviation of each cation from M: 43.65 u
Relative deviation x, Hf: +0.32369 (dimensionless)
Relative deviation x, Zr: -0.32369 (dimensionless)
Mass-variance parameter g: 0.10478 (dimensionless)
g from a random lattice of 1e6 sites: 0.10480
Slip, (full mass difference / M)^2: 0.4191
Chain test, phase per site k: 0.10 rad
Chain test, wavelength: 62.8 sites
Chain test, segment length: 12 sites
Chain test, number of fillings: 4096
tan^2(k/2): 2.504173e-03
Mean reflectance, all fillings: 3.13350e-03
Formula N g tan^2(k/2): 3.14856e-03
g recovered from reflectance: 0.10428
Alternating chain, longest length: 400 sites
Its largest R / (g tan^2(k/2)): 1.010
Hf fraction of largest g: 0.3382
Largest g: 0.11704
g at Hf fraction 0.45: 0.11079
g at Hf fraction 0.55: 0.09733
Upper bound on isotope addition to g: 3.61e-04
Same bound relative to g: 0.34 %
Mean formula-unit mass: 166.85 u
Parameter per formula unit: 0.06844
Same from the oxide chain: 0.06844
Parameter in per-atom convention: 0.20532
Assumed compliance deviation |y|: 0.05
Backscatter parameter, Hf bonds stiffer: 0.13965
Backscatter parameter, Hf bonds softer: 0.07491
all assertions hold
```
